**Test of the slab splitting of the polar-phonon kernel**

For two points in a slab of width $L=2a$, the kernel $e^{-q|z-z'|}/(2q)$ equals a sum over confined sines plus one symmetric and one antisymmetric interface term; $q$ is the in-plane wave vector. The program asserts this with explicit sums of 100,000 sines, within the rigorous bound on the omitted terms, and with the closed Green function. It also asserts sine coefficients, the norms of the two interface modes and their orthogonality to the first four sines, and the behaviour with one point outside the slab. Form factors are compared with an independent integral over the normal phonon wave vector. The kernel for two dielectrics is compared with a finite-difference solution, and the interface-mode residues with their static sum rule. For a 10 nm GaAs well at 300 K the output gives bulk-phonon rates of $2.66\times10^{12}\ \mathrm{s^{-1}}$ for absorption within subband 1 and $1.47\times10^{12}\ \mathrm{s^{-1}}$ for emission from subband 2 to 1. For the infinite-well states used here, true GaAs/AlAs interface modes change these by −4% and +6%. With finite-barrier levels and wave functions, which the program does not use for these rates, the rise for 2 to 1 would be about 15%. The output also gives rough sizes for barrier penetration, the effect of nonparabolicity on the level spacing, static screening, dispersion and the broadening due to 2 to 1 emission alone. The screening ratio bears only on scattering within subband 1: by parity, charge shifted within that subband does not screen the 2 to 1 transition.

## Program and output

```python
# RESULT UNDER TEST: for z, z' in a slab |z| <= a, L = 2a, and q > 0,
#   exp(-q|z-z'|)/(2q) = (2/L) sum_n s_n(z) s_n(z') / (q^2 + k_n^2)
#                        + sum over P = S, A of phi_P(z) phi_P(z') / (2q(1+t_P))
# k_n = n pi/L, s_n = sin(k_n(z+a)); phi_S = cosh(qz)/cosh(qa), t_S = tanh(qa);
# phi_A = sinh(qz)/sinh(qa), t_A = coth(qa).
# The same split is applied to polar-phonon rates in a GaAs well with AlAs barriers.
# Lengths in nm, energies in eV; material parameters are rough typical values.
from functools import lru_cache
import numpy as np
from numpy.polynomial.legendre import leggauss
from scipy import constants as sc
from scipy.linalg import solve_banded
from scipy.optimize import brentq

HBAR = sc.hbar / sc.e                          # eV s
H2M0 = sc.hbar**2 / sc.m_e / sc.e * 1e18       # hbar^2/m0, eV nm^2
COUL = sc.e / sc.epsilon_0 * 1e9               # e^2/eps0, eV nm
KB = sc.k / sc.e                               # eV/K


def show(label, value, unit="", fmt=".4f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


@lru_cache(maxsize=None)
def nodes(n):
    return leggauss(n)


def rule(lo, hi, n=80):
    x, w = nodes(n)
    return 0.5 * (hi - lo) * x + 0.5 * (hi + lo), 0.5 * (hi - lo) * w


def bulk(q, z, zp):
    return np.exp(-q * abs(z - zp)) / (2 * q)


def sine_sum(q, L, z, zp, count):
    k = np.arange(1, count + 1) * np.pi / L
    return 2 / L * np.sum(np.sin(k * (z + L / 2)) * np.sin(k * (zp + L / 2))
                          / (q**2 + k**2))


def dirichlet(q, L, z, zp):
    low, high = np.minimum(z, zp), np.maximum(z, zp)
    return (np.sinh(q * (low + L / 2)) * np.sinh(q * (L / 2 - high))
            / (q * np.sinh(q * L)))


def edge(q, L, par):
    t = np.tanh(q * L / 2)
    return t if par == "S" else 1 / t


def shape(q, L, par, z):
    """Interface-mode potential, with its decaying continuation outside."""
    a = L / 2
    zi = np.clip(z, -a, a)
    f = np.cosh(q * zi) / np.cosh(q * a) if par == "S" else \
        np.sinh(q * zi) / np.sinh(q * a)
    return f * np.exp(-q * np.maximum(np.abs(z) - a, 0))


def interface(q, L, par, z, zp):
    return (shape(q, L, par, z) * shape(q, L, par, zp)
            / (2 * q * (1 + edge(q, L, par))))


# ---------- example inputs ----------
L, MASS, TEMP = 10.0, 0.067, 300.0
WELL = (10.9, 0.036, 0.033)                    # eps_inf, LO energy, TO energy
BARR = (8.2, 0.050, 0.045)
a, H2M, LO = L / 2, H2M0 / MASS, WELL[1]
eps_s = WELL[0] * (WELL[1] / WELL[2])**2
eps_sb = BARR[0] * (BARR[1] / BARR[2])**2
E1 = H2M * (np.pi / L)**2 / 2
GAP = 3 * E1
q11 = np.sqrt(2 * LO / H2M)
q21 = np.sqrt(2 * (GAP - LO) / H2M)

# ---------- the kernel identity ----------
COUNT = 100000
worst_sum = worst_closed = 0.0
for q in (0.05, q11, 1.5):
    for z, zp in ((1, 3), (-4.2, 2.7), (1, 1), (5, 2), (-5, 5), (0, -4.9)):
        rest = interface(q, L, "S", z, zp) + interface(q, L, "A", z, zp)
        worst_sum = max(worst_sum, abs(
            sine_sum(q, L, z, zp, COUNT) + rest - bulk(q, z, zp)))
        worst_closed = max(worst_closed, abs(
            dirichlet(q, L, z, zp) + rest - bulk(q, z, zp)))
tail_bound = 2 * L / (np.pi**2 * COUNT)        # rigorous bound on omitted terms
assert worst_sum < tail_bound + 1e-10
assert worst_closed < 1e-11

# sine coefficients of the Green function that vanishes on both planes
for n in (1, 2, 7):
    k, zp = n * np.pi / L, 1.7
    val = 0.0
    for lo, hi in ((-a, zp), (zp, a)):
        z, w = rule(lo, hi)
        val += np.sum(w * dirichlet(q11, L, z, zp) * np.sin(k * (z + a)))
    assert abs(val - np.sin(k * (zp + a)) / (q11**2 + k**2)) < 1e-11

# energy norms of interface modes and their orthogonality to sine modes
step = 1e-5
for par in "SA":
    norm = 0.0
    far = a + 20 / q11
    for lo, hi in ((-far, -a), (-a, a), (a, far)):
        z, w = rule(lo, hi)
        f = shape(q11, L, par, z)
        df = (shape(q11, L, par, z + step)
              - shape(q11, L, par, z - step)) / (2 * step)
        norm += np.sum(w * (df**2 + q11**2 * f**2))
        if lo == -a:
            for n in (1, 2, 3, 4):
                k = n * np.pi / L
                cross = np.sum(w * (df * k * np.cos(k * (z + a))
                                    + q11**2 * f * np.sin(k * (z + a))))
                assert abs(cross) < 1e-7
    assert abs(norm - 2 * q11 * (1 + edge(q11, L, par))) < 1e-7


# one point outside: decaying interface terms alone give the kernel
def continued(z, zp):
    """Slab formula with sines and hyperbolic functions continued outside."""
    return sine_sum(q11, L, z, zp, COUNT) + np.exp(-q11 * a) / (2 * q11) * (
        np.cosh(q11 * z) * np.cosh(q11 * zp) / np.cosh(q11 * a)
        + np.sinh(q11 * z) * np.sinh(q11 * zp) / np.sinh(q11 * a))


z_in, z_near, z_far = 3.0, 6.5, 9.0            # image point at L - z_in = 7
for z in (z_near, z_far):
    outside = sum(interface(q11, L, p, z, z_in) for p in "SA")
    assert abs(outside - bulk(q11, z, z_in)) < 1e-12
# the continued formula holds up to the image point and fails beyond it
near_value, far_value = continued(z_near, z_in), continued(z_far, z_in)
excess = np.sinh(q11 * (z_far + z_in - L)) / q11
assert abs(near_value - bulk(q11, z_near, z_in)) < tail_bound + 1e-10
assert abs(far_value - bulk(q11, z_far, z_in) - excess) < tail_bound + 1e-10


# ---------- form factors ----------
def rho11(z, L):
    return 2 / L * np.cos(np.pi * z / L)**2


def rho21(z, L):
    return 2 / L * np.cos(np.pi * z / L) * np.sin(2 * np.pi * z / L)


def form_bulk(q, L, rho):
    total = 0.0
    for z, w in zip(*rule(-L / 2, L / 2)):
        zi, wi = rule(-L / 2, z)
        total += w * rho(z, L) * np.sum(
            wi * rho(zi, L) * np.exp(-q * (z - zi))) / q
    return total


def overlap(q, L, rho, par):
    z, w = rule(-L / 2, L / 2, 300)
    return np.sum(w * rho(z, L) * shape(q, L, par, z))


def form_parts(q, L, rho, count=60):
    z, w = rule(-L / 2, L / 2, 300)
    k = np.arange(1, count + 1) * np.pi / L
    f = np.sqrt(2 / L) * np.sin(np.outer(k, z + L / 2)) @ (w * rho(z, L))
    inter = [overlap(q, L, rho, p)**2 / (2 * q * (1 + edge(q, L, p)))
             for p in "SA"]
    return f**2 / (q**2 + k**2), inter[0], inter[1]


def form_three_dim(q, L, rho):
    """Integral over q_z of the squared bulk-phonon matrix element."""
    z, w = rule(-L / 2, L / 2, 300)
    qz, wq = rule(0, 12, 300)
    ft = np.exp(1j * np.outer(qz, z)) @ (w * rho(z, L))
    return np.sum(wq * abs(ft)**2 / (q**2 + qz**2)) / np.pi


F11, F21 = form_bulk(q11, L, rho11), form_bulk(q21, L, rho21)
c11, s11, a11 = form_parts(q11, L, rho11)
c21, s21, a21 = form_parts(q21, L, rho21)
for q, rho, F, parts in ((q11, rho11, F11, (c11, s11, a11)),
                         (q21, rho21, F21, (c21, s21, a21))):
    assert abs(parts[0].sum() + parts[1] + parts[2] - F) < 1e-9
    assert abs(form_three_dim(q, L, rho) - F) < 1e-8
assert a11 < 1e-20 and s21 < 1e-20             # parity selection
k2, p1 = 2 * np.pi / L, np.pi / L
u_s = np.tanh(q11 * a) / (q11 * a) * k2**2 / (k2**2 + q11**2)
u_a = (2 * q21 / np.tanh(q21 * a) / L * 8 * p1**2
       / ((q21**2 + p1**2) * (q21**2 + 9 * p1**2)))
assert abs(u_s - overlap(q11, L, rho11, "S")) < 1e-11
assert abs(u_a - overlap(q21, L, rho21, "A")) < 1e-11


# ---------- two different polar media ----------
def eps(med, energy):
    return med[0] * (energy**2 - med[1]**2) / (energy**2 - med[2]**2)


def screened_fd(q, ew, eb, z_src, z_obs, h=0.01):
    """Finite-difference Poisson equation with a dielectric slab."""
    M = round((a + 15 / q) / h)
    i = np.arange(-M + 1, M)
    right = np.where(abs((i + 0.5) * h) < a, ew, eb)
    left = np.where(abs((i - 0.5) * h) < a, ew, eb)
    ab = np.zeros((3, len(i)))
    ab[0, 1:] = -right[:-1] / h**2
    ab[1] = (right + left) * (1 / h**2 + q**2 / 2)
    ab[2, :-1] = -left[1:] / h**2
    rhs = np.zeros(len(i))
    rhs[round(z_src / h) + M - 1] = 1 / h
    return solve_banded((1, 1), ab, rhs)[round(z_obs / h) + M - 1]


for energy in (0.0, 0.048):                    # at 0.048 eV eps of AlAs < 0
    ew, eb = eps(WELL, energy), eps(BARR, energy)
    formula = dirichlet(q11, L, 1, 3) / ew + sum(
        shape(q11, L, p, 1) * shape(q11, L, p, 3)
        / (2 * q11 * (ew * edge(q11, L, p) + eb)) for p in "SA")
    numeric = screened_fd(q11, ew, eb, 3, 1)
    assert abs(numeric / formula - 1) < 2e-5   # second-order grid error


def modes(q, L, par, well, barr):
    """Interface-mode energies and residues of 1/(eps_w t + eps_b)."""
    t = edge(q, L, par)
    ew, lw, tw = well[0], well[1]**2, well[2]**2
    eb, lb, tb = barr[0], barr[1]**2, barr[2]**2
    poly = (ew * t * np.polymul([1, -lw], [1, -tb])
            + eb * np.polymul([1, -lb], [1, -tw]))
    x = np.sort(np.roots(poly).real)
    slope = ew * t * (lw - tw) / (x - tw)**2 + eb * (lb - tb) / (x - tb)**2
    return np.sqrt(x), 1 / slope


uniform = 1 / WELL[0] - 1 / eps_s
twin = (WELL[0], 0.045 * WELL[1] / WELL[2], 0.045)  # same eps_inf and eps_s
static_ratio = {}
for par, q in (("S", q11), ("A", q21)):
    t = edge(q, L, par)
    en, res = modes(q, L, par, WELL, BARR)
    strength = np.sum(res / en**2)
    assert abs(strength - 1 / (WELL[0] * t + BARR[0])
               + 1 / (eps_s * t + eps_sb)) < 1e-10
    static_ratio[par] = strength * (1 + t) / uniform
    en, res = modes(q, L, par, WELL, twin)
    assert abs(np.sum(res / en**2) - uniform / (1 + t)) < 1e-10


# ---------- scattering rates from k = 0 ----------
def bose(energy):
    return 1 / np.expm1(energy / (KB * TEMP))


def rate_uniform(form, emit):
    return (COUL * LO / 2 * uniform * form * (bose(LO) + emit)
            / (HBAR * H2M))


def rate_mode(rho, par, emit, gap, idx, barr):
    sign = 1 if emit else -1

    def balance(q):
        return H2M * q**2 / 2 + sign * modes(q, L, par, WELL, barr)[0][idx] - gap
    q = brentq(balance, 1e-3, 3.0, xtol=1e-13)
    jac = abs(balance(q + 1e-5) - balance(q - 1e-5)) / 2e-5
    en, res = modes(q, L, par, WELL, barr)
    m2 = COUL * res[idx] / (2 * en[idx]) * overlap(q, L, rho, par)**2 / (2 * q)
    return q * m2 * (bose(en[idx]) + emit) / (HBAR * jac), en[idx]


near = (WELL[0], WELL[1] * 1.0001, WELL[2] * 1.0001)
for rho, par, emit, gap, part in ((rho11, "S", 0, 0.0, s11),
                                  (rho21, "A", 1, GAP, a21)):
    total = sum(rate_mode(rho, par, emit, gap, i, near)[0] for i in (0, 1))
    assert abs(total / rate_uniform(part, emit) - 1) < 1e-3  # 1e-4 detuning

r11, r21 = rate_uniform(F11, 0), rate_uniform(F21, 1)
dc11 = [rate_mode(rho11, "S", 0, 0.0, i, BARR) for i in (0, 1)]
dc21 = [rate_mode(rho21, "A", 1, GAP, i, BARR) for i in (0, 1)]
tot11 = rate_uniform(c11.sum(), 0) + dc11[0][0] + dc11[1][0]
tot21 = rate_uniform(c21.sum(), 1) + dc21[0][0] + dc21[1][0]
shift = max(abs(form_parts(q, L, r, 120)[0].sum() / c.sum() - 1)
            for q, r, c in ((q11, rho11, c11), (q21, rho21, c21)))
assert shift < 1e-8

# ---------- sizes of neglected effects ----------
V0, MB, EG, X_EDGE = 1.0, 0.15, 1.42, 0.2      # rough GaAs/AlAs values


def finite_level(odd):
    def kappa(k):
        return np.sqrt(2 * MB / H2M0 * (V0 - H2M * k**2 / 2))

    def match(k):
        if odd:
            return k * np.cos(k * a) / MASS + kappa(k) * np.sin(k * a) / MB
        return k * np.sin(k * a) / MASS - kappa(k) * np.cos(k * a) / MB
    lo, hi = (np.pi / L, 2 * np.pi / L) if odd else (1e-6, np.pi / L)
    k = brentq(match, lo, hi)
    inside = a + (-1 if odd else 1) * np.sin(2 * k * a) / (2 * k)
    out = (np.sin(k * a) if odd else np.cos(k * a))**2 / kappa(k)
    return H2M * k**2 / 2, out / (inside + out)


(e1f, pen1), (e2f, pen2) = finite_level(False), finite_level(True)
alpha = (1 - MASS)**2 / EG
e1n, e2n = [(np.sqrt(1 + 4 * alpha * e) - 1) / (2 * alpha) for e in (E1, 4 * E1)]


def rate21_at(gap):
    return rate_uniform(form_bulk(np.sqrt(2 * (gap - LO) / H2M), L, rho21), 1)


density = 1e-3                                 # nm^-2, equal to 1e11 cm^-2
dndmu = (1 - np.exp(-density * np.pi * H2M / (KB * TEMP))) / (np.pi * H2M)
q_screen = COUL / (2 * eps_s) * dndmu
disp = [0.005 * np.sin(n * np.pi / L * 0.565 / 4)**2 for n in (1, 2)]

# ---------- printed numbers ----------
print(f"Well: L {L} nm, mass {MASS} m0, T {TEMP} K")
print(f"GaAs: eps_inf {WELL[0]}, LO {LO*1e3:.1f}, TO {WELL[2]*1e3:.1f} meV")
print(f"AlAs: eps_inf {BARR[0]}, LO {BARR[1]*1e3:.1f}, TO {BARR[2]*1e3:.1f} meV")
print(f"Static eps from LO/TO ratio: GaAs {eps_s:.3f}, AlAs {eps_sb:.3f}")
print(f"Infinite well: E1 {E1*1e3:.2f} meV, E2-E1 {GAP*1e3:.2f} meV")
print(f"q for 1->1 absorption {q11:.5f}, 2->1 emission {q21:.5f} nm^-1")
show("Kernel at z=1, z'=3 nm, q of 1->1", bulk(q11, 1, 3), "nm", ".6f")
show("  confined sine sum", sine_sum(q11, L, 1, 3, COUNT), "nm", ".6f")
show("  symmetric term", interface(q11, L, "S", 1, 3), "nm", ".6f")
show("  antisymmetric term", interface(q11, L, "A", 1, 3), "nm", ".6f")
print(f"Worst error, {COUNT} sines: {worst_sum:.2e} nm, bound {tail_bound:.2e} nm")
for count in (10, 100):
    err = dirichlet(q11, L, 1, 1) - sine_sum(q11, L, 1, 1, count)
    print(f"Omitted at z=z'=1 nm after {count} sines: {err:.2e} nm")
for z, value in ((z_near, near_value), (z_far, far_value)):
    print(f"Outside, z={z}, z'={z_in} nm: kernel {bulk(q11, z, z_in):.5f}, "
          f"continued formula {value:.5f} nm")
for width in (2.0, 5.0, 10.0, 20.0):
    c, s, _ = form_parts(q11, width, rho11)
    tot = form_bulk(q11, width, rho11)
    assert abs(c.sum() + s - tot) < 1e-9
    print(f"1->1 shares, L {width:.0f} nm, same q: confined "
          f"{100*c.sum()/tot:.2f} %, symmetric {100*s/tot:.2f} %")
print(f"F(1->1) {F11:.6f} nm = confined {c11.sum():.6f} + S {s11:.6f}")
print(f"F(2->1) {F21:.6f} nm = confined {c21.sum():.6f} + A {a21:.6f}")
print(f"Share of confined part: n=1 in 1->1 {100*c11[0]/c11.sum():.3f} %, "
      f"n=2 in 2->1 {100*c21[1]/c21.sum():.3f} %")
show("Relative shift of confined part, 60 to 120 sines", shift, "", ".1e")
show("Phonon occupation at LO energy", bose(LO))
show("Bulk-phonon rate 1->1 absorption", r11, "s^-1", ".4e")
print(f"  confined {rate_uniform(c11.sum(), 0):.4e}, "
      f"symmetric {rate_uniform(s11, 0):.4e} s^-1")
show("Bulk-phonon rate 2->1 emission", r21, "s^-1", ".4e")
print(f"  confined {rate_uniform(c21.sum(), 1):.4e}, "
      f"antisymmetric {rate_uniform(a21, 1):.4e} s^-1")
show("Bulk-phonon 2->1 emission time", 1e12 / r21, "ps")
print("True GaAs/AlAs interface modes, infinite-well states:")
for name, dc in (("1->1 S", dc11), ("2->1 A", dc21)):
    for rate, en in dc:
        print(f"  {name}, {en*1e3:.2f} meV: {rate:.4e} s^-1")
print(f"Total 1->1 {tot11:.4e} s^-1, change {100*(tot11/r11-1):+.2f} %")
print(f"Total 2->1 {tot21:.4e} s^-1, change {100*(tot21/r21-1):+.2f} %")
print(f"Static interface strength / uniform: S {static_ratio['S']:.4f}, "
      f"A {static_ratio['A']:.4f}")
print(f"Rough: barrier {V0} eV, its mass {MB} m0, GaAs gap {EG} eV")
print(f"Finite barrier: E1 {e1f*1e3:.2f}, E2 {e2f*1e3:.2f} meV")
print(f"Probability in barriers: state 1 {100*pen1:.2f} %, state 2 {100*pen2:.2f} %")
show("2->1 bulk rate at finite-barrier spacing", rate21_at(e2f - e1f), "s^-1", ".4e")
show("Nonparabolicity alpha", alpha, "eV^-1", ".3f")
show("Nonparabolic infinite-well spacing", (e2n - e1n) * 1e3, "meV", ".2f")
show("2->1 bulk rate at that spacing", rate21_at(e2n - e1n), "s^-1", ".4e")
print(f"Screening at 1e11 cm^-2: q_s {q_screen:.4f} nm^-1, "
      f"q_s/q: 1->1 {q_screen/q11:.3f}, 2->1 {q_screen/q21:.3f}")
print(f"LO dispersion shift from k_n alone (rough 5 meV band): n=1 {disp[0]*1e3:.3f}, "
      f"n=2 {disp[1]*1e3:.3f} meV")
show("Broadening from 2->1 emission alone, hbar*rate", HBAR * r21 * 1e3, "meV", ".3f")
print(f"Finite-barrier E2 minus AlAs X edge (rough {X_EDGE} eV): "
      f"{(e2f-X_EDGE)*1e3:.1f} meV")
print("verified")
```

It prints:

```
Well: L 10.0 nm, mass 0.067 m0, T 300.0 K
GaAs: eps_inf 10.9, LO 36.0, TO 33.0 meV
AlAs: eps_inf 8.2, LO 50.0, TO 45.0 meV
Static eps from LO/TO ratio: GaAs 12.972, AlAs 10.123
Infinite well: E1 56.12 meV, E2-E1 168.37 meV
q for 1->1 absorption 0.25161, 2->1 emission 0.48247 nm^-1
Kernel at z=1, z'=3 nm, q of 1->1: 1.201427 nm
  confined sine sum: 0.729819 nm
  symmetric term: 0.398028 nm
  antisymmetric term: 0.073580 nm
Worst error, 100000 sines: 1.01e-05 nm, bound 2.03e-05 nm
Omitted at z=z'=1 nm after 10 sines: 1.01e-01 nm
Omitted at z=z'=1 nm after 100 sines: 1.01e-02 nm
Outside, z=6.5, z'=3.0 nm: kernel 0.82374, continued formula 0.82374 nm
Outside, z=9.0, z'=3.0 nm: kernel 0.43914, continued formula 2.52463 nm
1->1 shares, L 2 nm, same q: confined 15.93 %, symmetric 84.07 %
1->1 shares, L 5 nm, same q: confined 40.57 %, symmetric 59.43 %
1->1 shares, L 10 nm, same q: confined 71.07 %, symmetric 28.93 %
1->1 shares, L 20 nm, same q: confined 93.55 %, symmetric 6.45 %
F(1->1) 1.260140 nm = confined 0.895602 + S 0.364538
F(2->1) 0.173484 nm = confined 0.151172 + A 0.022312
Share of confined part: n=1 in 1->1 99.318 %, n=2 in 2->1 97.212 %
Relative shift of confined part, 60 to 120 sines: 7.8e-12
Phonon occupation at LO energy: 0.3306
Bulk-phonon rate 1->1 absorption: 2.6559e+12 s^-1
  confined 1.8876e+12, symmetric 7.6831e+11 s^-1
Bulk-phonon rate 2->1 emission: 1.4717e+12 s^-1
  confined 1.2824e+12, antisymmetric 1.8928e+11 s^-1
Bulk-phonon 2->1 emission time: 0.6795 ps
True GaAs/AlAs interface modes, infinite-well states:
  1->1 S, 34.29 meV: 3.5568e+11 s^-1
  1->1 S, 47.59 meV: 3.1071e+11 s^-1
  2->1 A, 34.42 meV: 8.2829e+10 s^-1
  2->1 A, 47.43 meV: 1.9566e+11 s^-1
Total 1->1 2.5540e+12 s^-1, change -3.84 %
Total 2->1 1.5609e+12 s^-1, change +6.06 %
Static interface strength / uniform: S 1.2593, A 1.2339
Rough: barrier 1.0 eV, its mass 0.15 m0, GaAs gap 1.42 eV
Finite barrier: E1 37.48, E2 151.21 meV
Probability in barriers: state 1 0.68 %, state 2 2.59 %
2->1 bulk rate at finite-barrier spacing: 1.8716e+12 s^-1
Nonparabolicity alpha: 0.613 eV^-1
Nonparabolic infinite-well spacing: 145.66 meV
2->1 bulk rate at that spacing: 1.6106e+12 s^-1
Screening at 1e11 cm^-2: q_s 0.0252 nm^-1, q_s/q: 1->1 0.100, 2->1 0.052
LO dispersion shift from k_n alone (rough 5 meV band): n=1 0.010, n=2 0.039 meV
Broadening from 2->1 emission alone, hbar*rate: 0.969 meV
Finite-barrier E2 minus AlAs X edge (rough 0.2 eV): -48.8 meV
verified
```
